\section*{Electrode attraction and piezoelectric strain in a hafnia capacitor}

\section{Whether the attraction belongs in the strain calculation}

A strain calculation for a ferroelectric hafnia capacitor can start from a piezoelectric coefficient $d$ and a field $E$, which give a thickness strain $dE$. One must then decide whether to add the squeezing of the film by its own charged electrodes. If that term matters, the mechanical model needs a load quadratic in the field. If it does not, the linear response is enough, provided that other quadratic effects, such as electrostriction, are small too.

Take a film 10 nm thick with 3 V across it, so that $E=3$ MV/cm $=3\times10^{8}$ V/m. Let its relative permittivity be $\varepsilon_r=30$, its stiffness $C=400$ GPa and its piezoelectric coefficient 5 pm/V in magnitude. These are round parameters.

\section{Back of the envelope}

The energy density of the field in a linear dielectric has the unit of pressure, and it sets the size of the attraction:
\begin{equation}
p=\tfrac12\varepsilon_0\varepsilon_rE^2 .
\label{p}
\end{equation}
The dielectric charge density is $\varepsilon_0\varepsilon_rE=(8.854\times10^{-12})(30)(3\times10^{8})=0.0797$ C/m$^2$. Half of this times the field gives
\begin{equation}
p=\tfrac12(0.0797)(3\times10^{8})\ \text{Pa}=1.2\times10^{7}\ \text{Pa}=12\ \text{MPa}.
\end{equation}
This is about 120 atmospheres, but the film is stiff. The two strains are, in magnitude,
\begin{equation}
\frac pC=\frac{11.95\times10^{6}}{400\times10^{9}}=3.0\times10^{-5},
\qquad
|d|E=(5\times10^{-12})(3\times10^{8})=1.5\times10^{-3}.
\end{equation}
The piezoelectric strain is 50 times larger. In the 10 nm film the thickness changes are 0.3 pm and 15 pm. On these numbers the attraction is a 2\% correction.

The estimate leaves three questions open. Equation \eqref{p} might change when the electrodes also carry the charge that compensates a remanent polarization. The permittivity might change as the film is squeezed. And the meaning of $C$ depends on what the sides of the film are allowed to do.

\section{The pressure from the energy}

\subsection{Fixed voltage}

Let the film have area $A$ and thickness $t=t_0(1+s)$, where $s$ is the thickness strain, positive for expansion. The substrate holds the area fixed, so $C$ is the stiffness for thickness strain at constant lateral size. Fringe fields and substrate bending are left out. The film is poled in one state, with polarization $P$ along the field; $P$ denotes the part of the polarization not already contained in $\varepsilon_r$. For the moment $P$ and $\varepsilon_r$ do not depend on strain.

The voltage is $V=Et_0$, so $E$ means voltage over original thickness. The field inside the strained film is $V/t$, and the electrode charge is
\begin{equation}
Q=A\left(\frac{\varepsilon_0\varepsilon_rV}{t}+P\right).
\end{equation}
The field-dependent energy stored in the film is $A\varepsilon_0\varepsilon_rV^2/(2t)$. When the thickness changes at fixed voltage, charge flows through the battery, which does work. The quantity that is a minimum in equilibrium is therefore the stored energy minus $QV$. Its electrical part is
\begin{align}
\frac{A\varepsilon_0\varepsilon_rV^2}{2t}-QV
&=\frac{A\varepsilon_0\varepsilon_rV^2}{2t}-\frac{A\varepsilon_0\varepsilon_rV^2}{t}-APV\nonumber\\
&=-\frac{A\varepsilon_0\varepsilon_rV^2}{2t}-APV .
\end{align}
The battery term reverses the sign of the first term. Dividing by the original volume $At_0$, using $V=Et_0$, and adding the elastic energy gives
\begin{equation}
W(s)=\tfrac12Cs^2-\frac{\varepsilon_0\varepsilon_rE^2}{2(1+s)}-PE .
\label{W}
\end{equation}
Equilibrium requires
\begin{equation}
\frac{dW}{ds}=Cs+\frac{\varepsilon_0\varepsilon_rE^2}{2(1+s)^2}=0 .
\label{balance}
\end{equation}
The second term is positive: expansion costs electrical energy, so the load is compressive. At $s=0$ it equals the $p$ of equation \eqref{p}. To leading order in strain,
\begin{equation}
s=-\frac pC=-2.99\times10^{-5}.
\label{sattr}
\end{equation}
The factor $(1+s)^{-2}\approx1-2s$ expresses the rise of the field as the film thins. For the attraction alone it changes the result by a relative amount of about $6\times10^{-5}$. With a piezoelectric strain of $1.5\times10^{-3}$ also present, the change in the attraction strain is about 0.3\%. Both are negligible here.

\subsection{Fixed charge and the remanent polarization}

The constant $P$ dropped out of equation \eqref{balance}. The same follows with the battery disconnected. The charge per area, $D=Q/A$, is then fixed, and the field in the film is $(D-P)/(\varepsilon_0\varepsilon_r)$. The stored energy per area and its derivative are
\begin{equation}
u(t)=t\,\frac{(D-P)^2}{2\varepsilon_0\varepsilon_r},
\qquad
\frac{du}{dt}=\frac{(D-P)^2}{2\varepsilon_0\varepsilon_r}.
\end{equation}
Since $D-P=\varepsilon_0\varepsilon_rE$, the derivative is again $\tfrac12\varepsilon_0\varepsilon_rE^2$. No battery acts now, and the positive derivative again means attraction.

The distinction matters in numbers. With a rough remanent polarization of 20 $\mu$C/cm$^2$, the total charge density is $D=8.0+20=28$ $\mu$C/cm$^2$. Inserting all of it into $D^2/(2\varepsilon_0\varepsilon_r)$ would give 147 MPa, twelve times too much. The charge that compensates $P$ is matched by bound charge at the film surface and produces no field in the film. It contributes to the load only if $P$ changes with thickness, and that contribution is the piezoelectric effect.

\section{The piezoelectric term in the same energy}

Let the polarization depend linearly on strain, $P(s)=P_0+es$, with $e$ in C/m$^2$. The last term of equation \eqref{W} becomes $-(P_0+es)E$ and adds $-eE$ to the derivative. To leading order,
\begin{equation}
Cs+p-eE=0
\quad\Longrightarrow\quad
s=\frac eC\,E-\frac pC=dE-\frac pC,
\qquad d=\frac eC .
\label{total}
\end{equation}
Here $d$ is the effective coefficient of the laterally clamped film, and $|d|=5$ pm/V corresponds to $|e|=(5\times10^{-12})(400\times10^{9})=2$ C/m$^2$.

The attraction always compresses in this model, whereas the piezoelectric term takes the sign of $d$. For $d=+5$ pm/V the two oppose and the total strain is $1.47\times10^{-3}$. For $d=-5$ pm/V they add, giving $-1.53\times10^{-3}$.

The ratio of magnitudes is
\begin{equation}
R=\frac{|d|E}{p/C}=\frac{2C|d|}{\varepsilon_0\varepsilon_rE}
=\frac{2|e|}{\varepsilon_0\varepsilon_rE}
=\frac{2(2)}{0.0797}=50 .
\label{R}
\end{equation}
The two forms answer different questions. At fixed $d$, a softer film has a smaller ratio. At fixed $e$, stiffness cancels, because both loads act on the same spring.

The ratio also falls as $1/E$. At low field the linear term dominates without limit. At a rough breakdown field of 5 MV/cm, with $d$ and $\varepsilon_r$ unchanged, the pressure is 33 MPa and the ratio is still 30. Setting $R=1$ gives
\begin{equation}
E_{\rm equal}=\frac{2C|d|}{\varepsilon_0\varepsilon_r}=151\ \text{MV/cm},
\end{equation}
thirty times that breakdown field. This extrapolation shows how far apart the terms are; it does not describe a reachable state.

\subsection{Average and local slopes}

A piezoelectric coefficient may be quoted as total strain over total field, or as the response to a small signal on top of a bias. For the attraction these differ by a factor of two:
\begin{equation}
\frac sE=-\frac{\varepsilon_0\varepsilon_rE}{2C}=-0.10\ \text{pm/V},
\qquad
\frac{ds}{dE}=-\frac{\varepsilon_0\varepsilon_rE}{C}=-0.20\ \text{pm/V}.
\end{equation}
If the permittivity is still 30 at that field, a small-signal measurement at 3 MV/cm thus contains an attraction term equal to 4\% of a 5 pm/V coefficient, although the attraction is 2\% of the piezoelectric strain. If the coefficient was extracted from the whole measured strain at the field of interest, the attraction is already inside it and must not be added again.

\section{When the permittivity changes with strain}

The least secure assumption so far is the constancy of $\varepsilon_r$. Define its logarithmic sensitivity at zero strain by
\begin{equation}
g=-\frac1{\varepsilon_r}\frac{d\varepsilon_r}{ds},
\end{equation}
which is positive if compression raises the permittivity. Differentiating the dielectric term of equation \eqref{W} at $s=0$ now gives two pieces:
\begin{align}
\frac{d}{ds}\left[-\frac{\varepsilon_0\varepsilon_r(s)E^2}{2(1+s)}\right]_{s=0}
&=\frac{\varepsilon_0\varepsilon_rE^2}{2}-\frac{\varepsilon_0E^2}{2}\frac{d\varepsilon_r}{ds}\nonumber\\
&=p+gp=(1+g)p .
\end{align}
The quadratic strain is then $-(1+g)p/C$. The added piece is electrostriction. For $g=-1$ the two pieces cancel, and for $g<-1$ the quadratic strain is an expansion.

A simple model gives a scale for $g$. In the Clausius--Mossotti relation,
\begin{equation}
x\equiv\frac{\varepsilon_r-1}{\varepsilon_r+2}=\frac{N\alpha_p}{3\varepsilon_0},
\end{equation}
where $N$ is the number density of polarizable units and $\alpha_p$ their polarizability. Keep $\alpha_p$ and the Lorentz local-field factor fixed. At constant area $N\propto1/(1+s)$, so $dx/ds=-x$ at $s=0$. Also,
\begin{equation}
\frac{dx}{d\varepsilon_r}=\frac{(\varepsilon_r+2)-(\varepsilon_r-1)}{(\varepsilon_r+2)^2}=\frac{3}{(\varepsilon_r+2)^2}.
\end{equation}
Dividing the two derivatives gives
\begin{equation}
\frac{d\varepsilon_r}{ds}=-\frac{(\varepsilon_r-1)(\varepsilon_r+2)}{3},
\qquad
g=\frac{(\varepsilon_r-1)(\varepsilon_r+2)}{3\varepsilon_r}
=\frac{(29)(32)}{90}=10.3 .
\end{equation}
The quadratic strain rises to $-11.3\,p/C=-3.4\times10^{-4}$, or 23\% of the piezoelectric strain. Equality would need $g=49$.

This value is not a prediction for hafnia, whose permittivity comes largely from ionic displacements. Their restoring forces can change with strain, and a uniaxial strain also alters the local-field factor. That alteration need not be small: for point dipoles on a simple cubic lattice, strained along the field, it raises $g$ from 10 to about 39, and the quadratic strain to about 80\% of the piezoelectric strain at leading order, or nearly 90\% when the full strain dependence is kept and no piezoelectric strain is present. What the model shows is that a modest sensitivity can make electrostriction larger than the plain attraction. The 12 MPa is well defined for constant permittivity, but it need not be most of the quadratic response.

\section{Free sides instead of clamped sides}

A second mechanical case is an isotropic film whose sides are free and whose electrodes stretch with it. Consider the dielectric term alone; a polar term linear in $E$ would belong to the piezoelectric coefficient of the free film. With lateral strain $s_x$ in both directions, the area scales as $(1+s_x)^2$, and the electrical energy per original volume is
\begin{equation}
-\frac{\varepsilon_0\varepsilon_rE^2}{2}\frac{(1+s_x)^2}{1+s}.
\end{equation}
Its derivative with respect to $s$ at zero strain is $+p$, so the elastic stress through the thickness is $\sigma_z=-p$. Its derivative with respect to $s_x$ is $-2p$, shared by two equal lateral directions, so $\sigma_x=+p$ in each. The field squeezes the film and also stretches it sideways. Hooke's law with Young's modulus $Y$ and Poisson ratio $\nu$ gives
\begin{equation}
s=\frac{\sigma_z-2\nu\sigma_x}{Y}=-\frac{p(1+2\nu)}{Y}.
\end{equation}

To compare at the same material stiffness, $Y$ must be related to $C$. In the clamped film zero lateral strain means $\sigma_x-\nu(\sigma_x+\sigma_z)=0$, hence $\sigma_x=\nu\sigma_z/(1-\nu)$. Then
\begin{equation}
s=\frac{\sigma_z}{Y}\left(1-\frac{2\nu^2}{1-\nu}\right)
=\frac{\sigma_z}{Y}\,\frac{(1+\nu)(1-2\nu)}{1-\nu},
\end{equation}
and since $s=\sigma_z/C$,
\begin{equation}
Y=C\,\frac{(1+\nu)(1-2\nu)}{1-\nu}.
\end{equation}
For a rough $\nu=0.3$, $Y=297$ GPa and the strain is $-6.4\times10^{-5}$, which is 2.2 times the clamped value. Releasing the sides roughly doubles the attraction strain but leaves it far below $1.5\times10^{-3}$. The piezoelectric coefficient would also change on release, so this is not a new value of $R$.

\section{Comparison with a real capacitor}

Ferroelectric hafnia films are commonly about 10 nm thick, with permittivities around 30 and remanent polarizations of some tens of $\mu$C/cm$^2$ or less. Stiffnesses are of the order of a few hundred GPa. Effective piezoelectric coefficients of a few pm/V are a reasonable scale, and their sign can differ between films. The chosen parameters therefore lie in the usual range, although 3 MV/cm is a high operating field. Real devices break the assumption of a single poled state: under a bipolar voltage the polarization switches. The strain $dE$ then applies to a branch on which $P$ already lies along $E$, not to the whole loop. Even on that branch $d$ need not be constant, because the polarization saturates. In a simple double-well model with $\varepsilon_r=30$ at zero field, a remanent polarization of 20 $\mu$C/cm$^2$ and a strain proportional to the change in $P^2$, the strain at 3 MV/cm is about 21\% below the value extrapolated from the low-field $d$. In this model the leading part of the shortfall is the electrostrictive strain $-gp/C$ itself, not a separate effect. The coefficient used here should therefore be the strain gained from zero field on the poled branch, divided by the operating field. If it is measured in this way, it already contains both electrostriction and the attraction, and neither should be added again. A small-signal coefficient measured at 3 MV/cm is no substitute: in the same model, multiplying it by the field gives a strain about 16\% too small. Saturation also lowers the permittivity: in the same model the attraction pressure at 3 MV/cm is about 7.6 MPa instead of 12 MPa. If 30 is a low-field permittivity, the 12 MPa is thus likely to be an overestimate. Because $P$ follows the field at saturation, the piezoelectric strain has the same sign at both ends of the loop, as the attraction does. Reversing a saturating field therefore cannot separate them. A coefficient of 1 pm/V instead of 5 would lower $R$ from 50 to 10 with the other parameters held fixed.

Heating can also imitate a strain this small. If the substrate holds the lateral size fixed, a temperature rise $\Delta T$ produces a lateral stress fixed by $0=\alpha\Delta T+(1-\nu)\sigma_x/Y$, where $\alpha$ is the expansion coefficient. With no stress through the thickness,
\begin{equation}
s=\alpha\Delta T-\frac{2\nu\sigma_x}{Y}
=\alpha\Delta T\left(1+\frac{2\nu}{1-\nu}\right)
=\alpha\Delta T\,\frac{1+\nu}{1-\nu}.
\end{equation}
For a rough $\alpha=6\times10^{-6}$ K$^{-1}$ this is $1.1\times10^{-5}$ per kelvin. A rise of 2.7 K matches the attraction strain in size, with the opposite sign. Resolving the attraction in an experiment would require the temperature change during the voltage cycle to be known to well below this value. If the motion of the top surface is what is measured, heated electrodes and substrate add their own expansion, and the requirement is stricter still.

For the stated film, then, a strain calculation meant to be good to 10\% can omit the plain electrode attraction. One meant to be good to 1\% cannot, unless the measured coefficient already includes it. Even the 10\% calculation needs either a coefficient taken from the whole measured strain at the operating field, which includes saturation and electrostriction, or a low-field coefficient together with some knowledge of the nonlinear response. With the other parameters fixed, the quadratic term reaches 10\% of the piezoelectric strain in size when $|1+g|=5$, that is, at $g\approx4$ or $g\approx-6$. The numerical output lists the main values for constant parameters and for the Clausius--Mossotti model; it does not include the dipole-lattice and double-well estimates.

\section*{Computed results}
\begin{verbatim}
INPUTS
vacuum permittivity: 8.8542e-12 F/m
relative permittivity: 30
field: 3 MV/cm
clamped stiffness C: 400 GPa
piezoelectric coefficient d: 5 pm/V
film thickness: 10 nm
voltage: 3 V
remanent polarization (rough): 20 uC/cm2
Poisson ratio (rough): 0.3
thermal expansion (rough): 6e-06 1/K
breakdown field (rough): 5 MV/cm
MAIN RESULTS
attraction pressure, formula: 11.95 MPa
attraction pressure, fixed charge: 11.95 MPa
attraction strain, formula: -2.988e-05
attraction strain, energy minimum: -2.988e-05
piezoelectric strain: 0.0015
piezoelectric / attraction ratio: 50.2
attraction thickness change: -0.2988 pm
piezoelectric thickness change: 15 pm
attraction average slope s/E: -0.09961 pm/V
attraction local slope ds/dE: -0.1992 pm/V
total strain, d positive: 0.00147
total strain, d negative: -0.00153
piezoelectric stress coefficient dC: 2 C/m2
extrapolated field of equal strains: 150.6 MV/cm
POLARIZATION CHECK
dielectric charge density: 7.969 uC/cm2
total charge density D: 27.97 uC/cm2
wrong pressure from total D: 147.2 MPa
NEGLECTED EFFECTS
Clausius-Mossotti g: 10.31
strain with this g, linear formula: -0.000338
strain with this g, energy minimum: -0.0003405
its size / piezoelectric strain: 0.227
g needed to match piezoelectric size: 49.2
Young modulus for free sides: 297.1 GPa
attraction strain with free sides: -6.436e-05
free / clamped strain ratio: 2.154
clamped thermal strain per kelvin: 1.114e-05 1/K
heating with equal strain size: 2.682 K
pressure at breakdown field: 33.2 MPa
attraction strain at breakdown field: -8.302e-05
strain ratio at breakdown field: 30.11
\end{verbatim}
